# Exponential energy tails of field-heated carriers with optical-phonon losses: a program that tests the result

```python
"""Exponential high-energy tail of a field-heated carrier distribution.

Result under test: f0(eps) ~ eps**p * exp(-eps/Theta), where kappa = 1/Theta solves
    1 - a/artanh(a) = w*(1 - B)      (all angles kept)
    a**2/3          = w*(1 - B)      (two-term, nearly isotropic expansion)
with a = q F lam kappa, w = lam/lam_op, 1/lam = 1/lam_op + 1/lam_el,
B = [(N+1) exp(-kappa E) + N exp(kappa E)]/(2N+1), E = optical-phonon energy,
N = phonon occupation, lam_op and lam_el = optical and elastic mean free paths.
Energies are in eV, lengths in nm, forces q F in eV/nm. In the solvers the speed
unit is sqrt(2 eV/m), so a parabolic band has speed sqrt(eps).
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve
from scipy.special import gammaincc

KB = const.k / const.e


def occupation(phonon, temperature):
    return 1.0 / np.expm1(phonon / (KB * temperature))


def tail_energy(force, path_op, path_el, phonon, temperature, two_term=False):
    """Theta in eV from the tail condition."""
    n = occupation(phonon, temperature)
    path = 1.0 / (1.0 / path_op + 1.0 / path_el)
    w = path / path_op

    def mismatch(kappa):
        s = kappa * phonon
        loss = -((n + 1) * np.expm1(-s) + n * np.expm1(s)) / (2 * n + 1)
        a = force * path * kappa
        gain = a * a / 3 if two_term else 1 - a / np.arctanh(a)
        return w * loss - gain

    upper = 1.0 / (KB * temperature)
    if not two_term:
        upper = min(upper, (1 - 1e-12) / (force * path))
    return 1.0 / brentq(mismatch, 1e-6, upper, xtol=1e-15, rtol=1e-14)


def solve_hierarchy(force, path_op, path_el, phonon, temperature, lmax, top,
                    alpha=0.0, sink_rate=0.0, sink_threshold=0.0):
    """Stationary Legendre moments f_0..f_lmax (lmax odd) on a staggered energy grid.

    Band: k^2 ~ eps*(1 + alpha*eps). Carriers lost to the sink re-enter at the
    lowest energy, whose balance equation is replaced by the normalisation.
    """
    steps = 8
    h = phonon / steps
    cells = int(round(top / h))
    centre = (np.arange(cells) + 0.5) * h
    edge = np.arange(1, cells) * h
    n = occupation(phonon, temperature)
    down = (n + 1) / ((2 * n + 1) * path_op)
    up = n / ((2 * n + 1) * path_op)

    def gamma(e):
        return np.clip(e * (1 + alpha * e), 0, None)

    def dos(e):
        return np.sqrt(gamma(e)) * (1 + 2 * alpha * e)

    def out_rate(e):
        return (down * dos(e - phonon) + up * dos(e + phonon) * (e + phonon < top)
                + dos(e) / path_el + sink_rate * (e > sink_threshold))

    diff = sp.diags([-1.0, 1.0], [0, 1], shape=(cells - 1, cells)) / h
    mean = sp.diags([0.5, 0.5], [0, 1], shape=(cells - 1, cells))
    blocks = [[None] * (lmax + 1) for _ in range(lmax + 1)]
    for l in range(lmax + 1):
        grid = centre if l % 2 == 0 else edge
        derivative, average = (-diff.T, mean.T) if l % 2 == 0 else (diff, mean)
        k = np.sqrt(gamma(grid))
        speed = sp.diags(k / (1 + 2 * alpha * grid))
        turning = sp.diags(0.5 / k)
        blocks[l][l] = sp.diags(out_rate(grid))
        if l > 0:
            blocks[l][l - 1] = force * l / (2 * l - 1) * (
                speed @ derivative - (l - 1) * (turning @ average))
        if l < lmax:
            blocks[l][l + 1] = force * (l + 1) / (2 * l + 3) * (
                speed @ derivative + (l + 2) * (turning @ average))
    # isotropic part: conservative field flux, and in-scattering
    blocks[0][1] = force / 3 * (sp.diags(1 / dos(centre)) @ (-diff.T)
                                @ sp.diags(gamma(edge)))
    blocks[0][0] = (sp.diags(out_rate(centre) - dos(centre) / path_el)
                    - sp.diags([down * dos(centre[:-steps] + phonon),
                                up * dos(centre[steps:] - phonon)],
                               [steps, -steps], shape=(cells, cells)))
    matrix = sp.bmat(blocks).tolil()
    matrix[0, :] = 0.0
    matrix[0, 0] = 1.0
    rhs = np.zeros(matrix.shape[0])
    rhs[0] = 1.0
    solution = spsolve(matrix.tocsc(), rhs)
    f0 = solution[:cells]
    f1 = solution[cells:2 * cells - 1]
    weight = dos(centre) * f0
    total = weight.sum()
    return {"eps": centre, "f0": f0, "energy": (weight * centre).sum() / total,
            "drift": (gamma(edge) * f1).sum() / (3 * total),
            "above": lambda level: weight[centre > level].sum() / total}


def local_kappa(result, energy):
    eps, f0 = result["eps"], result["f0"]
    i = int(np.argmin(abs(eps - energy)))
    return eps[i], -np.log(f0[i + 1] / f0[i - 1]) / (eps[i + 1] - eps[i - 1])


def fit_tail(result, energies):
    """Theta and p from local slope = kappa - p/eps + c/eps^2 at three energies."""
    points = np.array([local_kappa(result, e) for e in energies])
    x = 1 / points[:, 0]
    kappa, p, _ = np.linalg.solve(np.column_stack([x**0, -x, x**2]), points[:, 1])
    return 1 / kappa, p


def monte_carlo(force, path_op, path_el, phonon, temperature, level, start):
    """Free flights and random collisions; averages of energy, drift and tail."""
    rng = np.random.default_rng(7)
    count, burn, steps = 20000, 400, 2500
    n = occupation(phonon, temperature)
    rate_cap = np.sqrt(10.0) * (1 / path_op + 1 / path_el)
    eps = rng.gamma(1.5, start, count)
    cosine = rng.uniform(-1, 1, count)
    uz, side = np.sqrt(eps) * cosine, eps * (1 - cosine**2)
    sums = np.zeros(3)
    for step in range(burn + steps):
        uz = uz + 0.5 * force * rng.exponential(1 / rate_cap, count)
        eps = uz * uz + side
        if step >= burn:
            sums += [eps.mean(), uz.mean(), (eps > level).mean()]
        emit = (n + 1) / ((2 * n + 1) * path_op) * np.sqrt(np.maximum(eps - phonon, 0))
        absorb = emit + n / ((2 * n + 1) * path_op) * np.sqrt(eps + phonon)
        any_hit = absorb + np.sqrt(eps) / path_el
        draw = rng.random(count) * rate_cap
        new = eps + phonon * ((draw >= emit) & (draw < absorb)) - phonon * (draw < emit)
        cosine = rng.uniform(-1, 1, count)
        hit = draw < any_hit
        uz = np.where(hit, np.sqrt(np.maximum(new, 0)) * cosine, uz)
        side = np.where(hit, new * (1 - cosine**2), side)
    return sums / steps


# ---- rough typical inputs: electrons in 4H-SiC next to its oxide ----
field = 1.0            # MV/cm
temperature = 300.0    # K
phonon = 0.10          # eV
path_op, path_el = 5.0, 5.0   # nm
mass = 0.39            # density-of-states mass of one valley, in m0
barrier = 2.7          # eV
gap = 3.2              # eV
force = field * 1e8 * 1e-9    # eV/nm
case = (force, path_op, path_el, phonon, temperature)
n_ph = occupation(phonon, temperature)
m2 = 2 * n_ph + 1
path = 1 / (1 / path_op + 1 / path_el)
w = path / path_op
speed_unit = np.sqrt(2 * const.e / (mass * const.m_e))   # m/s per sqrt(eV)


def series_terms(f):
    return (f * f * path * path_op * m2 / (3 * phonon), m2 * phonon / 2,
            0.8 * w * phonon / m2)


theta_two = tail_energy(*case, two_term=True)
theta = tail_energy(*case)
terms = series_terms(force)
aniso = force * path / theta

# ---- two-term expansion: slope and power of the prefactor ----
two = solve_hierarchy(*case, 1, 12.0)
theta_two_num, p_num = fit_tail(two, (3.0, 5.0, 8.0))
kap = 1 / theta_two
diffusion = force**2 * path * path_op / 3
asym = ((n_ph + 1) * np.exp(-kap * phonon) - n_ph * np.exp(kap * phonon)) / m2
delta = w * phonon / (2 * m2)
p_two = ((diffusion * (delta * kap**2 - kap) + phonon / 2 * (asym + 1 / m2))
         / (2 * diffusion * kap - phonon * asym))
assert abs(theta_two_num / theta_two - 1) < 3e-3
assert abs(p_num - p_two) < 0.012

# ---- all angles: slope at the example field and in a more anisotropic case ----
full = solve_hierarchy(*case, 7, 12.0)
theta_num, _ = fit_tail(full, (3.0, 5.0, 8.0))
assert abs(theta_num / theta - 1) < 3e-3
hard = (0.08, 2.5, np.inf, phonon, temperature)
theta_hard = tail_energy(*hard)
theta_hard_two = tail_energy(*hard, two_term=True)
theta_hard_num, _ = fit_tail(solve_hierarchy(*hard, 11, 7.0), (2.0, 3.0, 4.5))
assert abs(theta_hard_num / theta_hard - 1) < 1e-2
assert abs(theta_hard_two / theta_hard_num - 1) > 0.1
angle_mean = quad(lambda mu: 0.5 / (1 - aniso * mu), -1, 1)[0]
assert abs(angle_mean - np.arctanh(aniso) / aniso) < 1e-10

# ---- limits: high-field series, equilibrium, ballistic ----
remainders = [tail_energy(f, *case[1:]) - sum(series_terms(f)) for f in (0.5, 1.0)]
assert 3.5 < remainders[0] / remainders[1] < 4.5   # remainder falls as 1/F^2
assert abs(tail_energy(1e-6, *case[1:]) / (KB * temperature) - 1) < 1e-3
assert abs(tail_energy(0.02, 2.5, np.inf, phonon, 100.0) / (0.02 * 2.5) - 1) < 1e-4

# ---- Monte Carlo against the hierarchy (tolerances: sampling and grid error) ----
mc_energy, mc_drift, mc_above = monte_carlo(*case, barrier, theta)
assert abs(mc_energy / full["energy"] - 1) < 0.02
assert abs(mc_drift / full["drift"] - 1) < 0.03
assert abs(mc_above / full["above"](barrier) - 1) < 0.06
above = full["above"](barrier)
above_simple = gammaincc(1.5, barrier / theta)
assert 1 / 1.5 < above_simple / above < 1.5

# ---- neglected effects ----
alpha = 0.3            # 1/eV, rough nonparabolicity; paths matched at 1 eV
stretch = (1 + 2 * alpha * 1.0)**2
kane = solve_hierarchy(force, path_op * stretch, path_el * stretch, phonon,
                       temperature, 7, 12.0, alpha=alpha)
shrink = stretch / (1 + 2 * alpha * barrier)**2
theta_kane = 1 / local_kappa(kane, barrier)[1]
theta_local = tail_energy(force, path_op * shrink, path_el * shrink, phonon, temperature)
assert abs(theta_kane / theta_local - 1) < 0.10    # leading order in slow variation
assert kane["above"](barrier) < above

ion_rate = 1e13        # 1/s above the gap, rough
ionised = solve_hierarchy(*case, 7, 12.0, sink_rate=ion_rate / (speed_unit * 1e9),
                          sink_threshold=gap)
assert ionised["above"](barrier) < above

hot = 450.0
m2_hot = 2 * occupation(phonon, hot) + 1
theta_hot = tail_energy(force, path_op * m2 / m2_hot, path_el * temperature / hot,
                        phonon, hot)
masses = (0.33, 0.58)  # rough masses along two axes, in m0
theta_axes = [tail_energy(force * np.sqrt(mass / mi), *case[1:]) for mi in masses]

speed_1ev = speed_unit
broadening = const.hbar * speed_1ev / (path * 1e-9) / const.e
eps_static, eps_fast, eps_oxide = 9.7, 6.5, 3.9
omega = phonon * const.e / const.hbar
ratio = np.sqrt(1 - phonon / 1.0)      # final over initial wavenumber at 1 eV
coupling = const.e**2 * omega * (1 / eps_fast - 1 / eps_static) * (n_ph + 1)
angular = quad(lambda mu: 1 / (1 + ratio**2 - 2 * ratio * mu), -1, 1)[0]
polar = coupling * ratio * angular / (4 * np.pi * const.epsilon_0 * const.hbar * speed_1ev)
polar_closed = (coupling * np.log((1 + ratio) / (1 - ratio))
                / (4 * np.pi * const.epsilon_0 * const.hbar * speed_1ev))
assert abs(polar / polar_closed - 1) < 1e-8
nonpolar = (n_ph + 1) / m2 * ratio * speed_1ev / (path_op * 1e-9)

density, valleys = 1e18, 3             # cm^-3, rough
filling = density * 1e6 / (2 * valleys) * (
    2 * np.pi * const.hbar**2 / (mass * const.m_e * theta * const.e))**1.5
oxide_field = field * 1e8 * eps_static / eps_oxide        # V/m
lowering = np.sqrt(const.e * oxide_field / (4 * np.pi * const.epsilon_0 * eps_oxide))
oxide_mass = 0.42
tunnel_depth = (3 * const.hbar * const.e * oxide_field
                / (4 * np.sqrt(2 * oxide_mass * const.m_e)))**(2 / 3) / const.e
breakdown = 3.0        # MV/cm, rough

print(f"field {field:.2f} MV/cm; lattice {temperature:.0f} K")
print(f"phonon energy {phonon:.3f} eV; occupation N {n_ph:.5f}; 2N+1 {m2:.5f}")
print(f"paths: optical {path_op:.2f}, elastic {path_el:.2f}, total {path:.2f} nm")
print(f"w = path/optical path {w:.3f}; mass {mass:.2f} m0")
print(f"qF*path {force*path:.4f} eV; qF*optical path {force*path_op:.4f} eV")
print(f"Theta series term 1 (leading) {terms[0]:.4f} eV")
print(f"Theta series term 2 (phonon step) {terms[1]:.4f} eV")
print(f"Theta series term 3 (anisotropy) {terms[2]:.4f} eV")
print(f"Theta series sum {sum(terms):.4f} eV")
print(f"Theta two-term condition {theta_two:.4f} eV; grid {theta_two_num:.4f} eV")
print(f"prefactor power p, two-term: formula {p_two:.4f}; grid {p_num:.4f}")
print(f"Theta all-angle condition {theta:.4f} eV; grid {theta_num:.4f} eV")
print(f"Theta/k_B {theta/KB:.0f} K; a = qF*path/Theta {aniso:.4f}")
print(f"anisotropic test: force {hard[0]:.3f} eV/nm, path {hard[1]:.2f} nm, no elastic")
print(f"  Theta all-angle {theta_hard:.4f}, grid {theta_hard_num:.4f} eV")
print(f"  Theta two-term {theta_hard_two:.4f} eV")
print(f"series remainder at 5 and 10 MV/cm {remainders[0]:.3e}, {remainders[1]:.3e} eV")
print(f"mean energy: hierarchy {full['energy']:.4f}, Monte Carlo {mc_energy:.4f} eV")
print(f"drift: hierarchy {full['drift']*speed_unit*100:.3e} cm/s")
print(f"drift: Monte Carlo {mc_drift*speed_unit*100:.3e} cm/s")
print(f"fraction above {barrier:.1f} eV: hierarchy {above:.3e}, Monte Carlo {mc_above:.3e}")
print(f"  same from a pure exponential with Theta {above_simple:.3e}")
print(f"  same from two-term hierarchy {two['above'](barrier):.3e}")
print(f"nonparabolic alpha {alpha:.2f} 1/eV: fraction above {kane['above'](barrier):.3e}")
print(f"  mean energy {kane['energy']:.4f} eV")
print(f"  local Theta at {barrier:.1f} eV: grid {theta_kane:.4f}, formula {theta_local:.4f} eV")
print(f"ionization {ion_rate:.1e} 1/s above {gap:.1f} eV: fraction {ionised['above'](barrier):.3e}")
print(f"polar/nonpolar emission rate at 1 eV {polar/nonpolar:.3f}")
print(f"Theta at {hot:.0f} K {theta_hot:.4f} eV")
print(f"Theta in an isolated valley, field along mass {masses[0]:.2f} m0 {theta_axes[0]:.4f} eV")
print(f"Theta in an isolated valley, field along mass {masses[1]:.2f} m0 {theta_axes[1]:.4f} eV")
print(f"collision broadening hbar/tau at 1 eV {broadening:.3f} eV")
print(f"occupancy at band bottom for {density:.0e} cm^-3 {filling:.2e}")
print(f"oxide field {oxide_field/1e8:.2f} MV/cm; image lowering for a perfectly conducting emitter {lowering:.3f} eV")
print(f"depth below barrier top with tunnelling exponent 1: {tunnel_depth:.3f} eV")
print(f"field / rough breakdown field {field/breakdown:.2f}")
print(f"distance along the force that supplies Theta, Theta/qF {theta/force:.2f} nm")
print(f"shortest path to gain the barrier energy {barrier/force:.1f} nm")
print("every check passed")
```

Running it gives:

```
field 1.00 MV/cm; lattice 300 K
phonon energy 0.100 eV; occupation N 0.02134; 2N+1 1.04269
paths: optical 5.00, elastic 5.00, total 2.50 nm
w = path/optical path 0.500; mass 0.39 m0
qF*path 0.2500 eV; qF*optical path 0.5000 eV
Theta series term 1 (leading) 0.4345 eV
Theta series term 2 (phonon step) 0.0521 eV
Theta series term 3 (anisotropy) 0.0384 eV
Theta series sum 0.5249 eV
Theta two-term condition 0.4833 eV; grid 0.4833 eV
prefactor power p, two-term: formula 0.0481; grid 0.0480
Theta all-angle condition 0.5148 eV; grid 0.5148 eV
Theta/k_B 5974 K; a = qF*path/Theta 0.4856
anisotropic test: force 0.080 eV/nm, path 2.50 nm, no elastic
  Theta all-angle 0.2337, grid 0.2335 eV
  Theta two-term 0.1832 eV
series remainder at 5 and 10 MV/cm -5.199e-04, -1.312e-04 eV
mean energy: hierarchy 0.7524, Monte Carlo 0.7516 eV
drift: hierarchy 1.287e+07 cm/s
drift: Monte Carlo 1.286e+07 cm/s
fraction above 2.7 eV: hierarchy 1.407e-02, Monte Carlo 1.391e-02
  same from a pure exponential with Theta 1.484e-02
  same from two-term hierarchy 1.194e-02
nonparabolic alpha 0.30 1/eV: fraction above 5.821e-05
  mean energy 0.8106 eV
  local Theta at 2.7 eV: grid 0.1177, formula 0.1173 eV
ionization 1.0e+13 1/s above 3.2 eV: fraction 1.179e-02
polar/nonpolar emission rate at 1 eV 0.374
Theta at 450 K 0.4085 eV
Theta in an isolated valley, field along mass 0.33 m0 0.5951 eV
Theta in an isolated valley, field along mass 0.58 m0 0.3690 eV
collision broadening hbar/tau at 1 eV 0.250 eV
occupancy at band bottom for 1e+18 cm^-3 6.14e-04
oxide field 2.49 MV/cm; image lowering for a perfectly conducting emitter 0.303 eV
depth below barrier top with tunnelling exponent 1: 0.147 eV
field / rough breakdown field 0.33
distance along the force that supplies Theta, Theta/qF 5.15 nm
shortest path to gain the barrier energy 27.0 nm
every check passed
```
